# Constant Reaction Heat Capacity in the Integrated van 't Hoff Equation

## Result

Let $K(T)$ be the equilibrium constant of a reaction, $\Delta H_0$ its standard reaction enthalpy at a reference temperature $T_0$, and $\Delta C_p$ its standard reaction heat capacity, nonzero and constant between $T_0$ and $T$. Then

$$
\ln\frac{K(T)}{K(T_0)}=-\frac{\Delta H_0}{R}\left(\frac1T-\frac1{T_0}\right)+\frac{\Delta C_p}{R}\,g,
\qquad
g=\ln\frac{T}{T_0}+\frac{T_0}{T}-1 .\tag{1}
$$

With $x=(T-T_0)/T_0$, the function $g$ begins at second order:

$$
g=\frac{x^2}{2}-\frac{2x^3}{3}+\frac{3x^4}{4}-\dots,\qquad |x|<1. \tag{2}
$$

The logarithm and the inverse-temperature part each begin at first order, and these first-order parts cancel. The cancellation requires that $\Delta H_0$ be the enthalpy at the same temperature $T_0$ at which $K$ is known.

## Conventions

Temperatures are absolute and $R$ is the gas constant. A reaction quantity $\Delta Y=\sum_i\nu_iY_i$ is a sum over species, with $\nu_i$ positive for products and negative for reactants. The gases are ideal and any solid is pure, with activity one. For silicon deposition from silicon tetrachloride,

$$
\mathrm{SiCl_4+2H_2\rightleftharpoons Si(s)+4HCl},\qquad
K=\frac{(p_{\mathrm{HCl}}/p^\circ)^4}{(p_{\mathrm{SiCl_4}}/p^\circ)(p_{\mathrm{H_2}}/p^\circ)^2}.
$$

The standard pressure $p^\circ$ is fixed. Changing it multiplies $K$ by a factor independent of temperature, so the ratio in (1) does not depend on its value.

## Derivation

**From Gibbs energy to slope.** At equilibrium $\sum_i\nu_i\mu_i=0$. Inserting $\mu_i=\mu_i^\circ+RT\ln(p_i/p^\circ)$ for the gases and $\mu_i=\mu_i^\circ$ for the solid gives $\ln K=-\Delta G/(RT)$, where $\Delta G$ is the standard reaction Gibbs energy. At fixed pressure $d\Delta G/dT=-\Delta S$, and $\Delta G=\Delta H-T\Delta S$, so

$$
\frac{d}{dT}\frac{\Delta G}{T}=-\frac{\Delta S}{T}-\frac{\Delta G}{T^2}
=-\frac{T\Delta S+\Delta G}{T^2}=-\frac{\Delta H}{T^2}.
$$

Dividing by $-R$ gives the van 't Hoff equation,

$$
\frac{d\ln K}{dT}=\frac{\Delta H(T)}{RT^2}. \tag{3}
$$

**Enthalpy at other temperatures.** Since $d\Delta H/dT=\Delta C_p$ at fixed pressure, a constant $\Delta C_p$ gives

$$
\Delta H(T)=\Delta H_0+\Delta C_p(T-T_0). \tag{4}
$$

**Integration.** Insert (4) into (3) and integrate from $T_0$ to $T$, with $s$ as the running temperature. The constant part gives

$$
\frac{\Delta H_0}{R}\int_{T_0}^{T}\frac{ds}{s^2}=-\frac{\Delta H_0}{R}\left(\frac1T-\frac1{T_0}\right).
$$

The part proportional to $\Delta C_p/R$ is

$$
\int_{T_0}^{T}\frac{s-T_0}{s^2}\,ds
=\int_{T_0}^{T}\frac{ds}{s}-T_0\int_{T_0}^{T}\frac{ds}{s^2}
=\ln\frac{T}{T_0}+T_0\left(\frac1T-\frac1{T_0}\right)=g. \tag{5}
$$

Their sum is (1).

**The same result through the entropy.** A constant $\Delta C_p$ also gives $\Delta S=\Delta S_0+\Delta C_p\ln(T/T_0)$, because $d\Delta S/dT=\Delta C_p/T$. Then $\ln K=-\Delta H/(RT)+\Delta S/R$ becomes

$$
\ln K(T)=-\frac{\Delta H_0}{RT}+\frac{\Delta S_0}{R}
+\frac{\Delta C_p}{R}\left[-1+\frac{T_0}{T}+\ln\frac{T}{T_0}\right].
$$

At $T_0$ the bracket vanishes. Subtracting $\ln K(T_0)$ removes $\Delta S_0$ and returns (1). The logarithm therefore comes from the entropy, and the inverse-temperature part from the enthalpy.

## Why the correction is second order

Put $s=T_0(1+y)$ in (5). Then $s-T_0=T_0y$ and $ds=T_0\,dy$, so

$$
g=\int_0^x\frac{y}{(1+y)^2}\,dy .
$$

For $|y|<1$, $(1+y)^{-2}=\sum_{m\ge0}(-1)^m(m+1)y^m$. Multiplying by $y$, integrating, and setting $n=m+2$ gives

$$
g=\sum_{n=2}^{\infty}(-1)^n\frac{n-1}{n}x^n ,
$$

which is (2). The separate pieces show the cancellation:

$$
\ln(1+x)=x-\frac{x^2}{2}+\dots,\qquad
\frac1{1+x}-1=-x+x^2-\dots .
$$

The physical reason is visible in (4). Near $T_0$ the enthalpy has changed by an amount proportional to $T-T_0$, and integrating this change over the temperature step supplies a second factor $T-T_0$. The leading correction to $\ln K$ is

$$
\frac{\Delta C_p}{2R}\left(\frac{T-T_0}{T_0}\right)^2 .
$$

A numerical test with $T_0=1400$ K halved a step of 7 K. The logarithm fell by a factor 1.998 and the inverse-temperature part by 1.995, as first-order quantities should. Their sum fell by 3.987, close to the factor 4 of a second-order quantity.

## Sign and curvature

On heating, the integrand in (5) is positive. On cooling, it is negative but the integration runs downward. Hence $g>0$ for every $T\ne T_0$, and the correction has the sign of $\Delta C_p$ in both directions.

In terms of $u=1/T$, with $dT/du=-T^2$,

$$
\frac{d\ln K}{du}=-\frac{\Delta H}{R},\qquad
\frac{d^2\ln K}{du^2}=-\frac{\Delta C_p}{R}\frac{dT}{du}=\frac{\Delta C_pT^2}{R}.
$$

The first term of (1) is the tangent to this curve at $1/T_0$. For negative $\Delta C_p$ the curve bends below its tangent on both sides.

## The reference temperature of the enthalpy

Equation (4) can also be written $\Delta H=A+\Delta C_pT$, with $A=\Delta H_0-\Delta C_pT_0$. Substituting $\Delta H_0=A+\Delta C_pT_0$ into (1) produces a term $-(\Delta C_pT_0/R)(1/T-1/T_0)=-(\Delta C_p/R)(T_0/T-1)$, which cancels the inverse-temperature part of $g$:

$$
\ln\frac{K(T)}{K(T_0)}=-\frac AR\left(\frac1T-\frac1{T_0}\right)+\frac{\Delta C_p}{R}\ln\frac{T}{T_0}.
$$

This is the same function, divided differently. Its remainder beyond the straight line is now first order, because $A$ is the enthalpy extrapolated to zero temperature and not the enthalpy at $T_0$. A code must not combine $A$ with $g$, or $\Delta H_0$ with the logarithm alone.

A different choice is useful if an enthalpy at the midpoint $(T+T_0)/2$ is available. Used in the straight-line term, it adds to the tangent

$$
-\frac{\Delta C_p(T-T_0)}{2R}\left(\frac1T-\frac1{T_0}\right)
=\frac{\Delta C_p}{R}\frac{(T-T_0)^2}{2TT_0}
=\frac{\Delta C_p}{R}\frac{x^2}{2(1+x)} .
$$

Since $x^2/[2(1+x)]=x^2/2-x^3/2+\dots$, comparison with (2) shows that the error left in $g$ starts at third order, as $-x^3/6$.

## When the heat capacity varies

Let $F(t)=\int_{T_0}^{t}\Delta C_p(s)\,ds$, so that $\Delta H(t)=\Delta H_0+F(t)$. The correction $D$ to the tangent follows by parts, using $F(T_0)=0$:

$$
D=\frac1R\int_{T_0}^{T}\frac{F(t)}{t^2}dt
=\frac1R\left[-\frac{F(T)}{T}+\int_{T_0}^{T}\frac{\Delta C_p(s)}{s}ds\right]
=\frac1R\int_{T_0}^{T}\Delta C_p(s)\left(\frac1s-\frac1T\right)ds. \tag{6}
$$

The weight is largest in magnitude at the reference temperature and zero at the target. The constant that reproduces $D$ is therefore a weighted mean, $RD/g$.

Suppose $\Delta C_p(s)=C_0+C_1(s-T_0)$, and let $h=T-T_0$. To leading order $1/s-1/T=(T-s)/(sT)\approx(T-s)/T_0^2$. With $z=s-T_0$, the slope contributes

$$
\frac{C_1}{RT_0^2}\int_0^h z(h-z)\,dz=\frac{C_1h^3}{6RT_0^2}. \tag{7}
$$

A smooth variation of $\Delta C_p$ thus leaves the second-order term intact if $C_0$ is taken at $T_0$. Relative to that term, (7) is $C_1h/(3C_0)$.

A phase transition is different. If $\Delta H$ jumps by $L$ at $T_t$ between $T_0$ and $T$ on heating, equation (3) gives the additional term $-(L/R)(1/T-1/T_t)$, which is first order in the distance beyond the transition. Silicon melts at roughly 1700 K, so the solid-state formula must not be carried past that point without this term.

## Example: silicon from silicon tetrachloride

**Model.** The enthalpy at 1400 K is set to the rough round value 270 kJ/mol. The heat capacity is calculated from rigid rotors, harmonic vibrations with rough round wavenumbers, and an Einstein solid for silicon. Rotation is classical. In this model

$$
\ln K=\sum_i\nu_i\left[c_i\ln T-\sum_j d_{ij}\ln(1-e^{-\theta_{ij}/T})\right]-\frac{E_0}{RT}+\text{constant},
$$

where $c_i$ is the heat capacity without vibrations divided by $R$, $d_{ij}$ is a mode degeneracy, $\theta_{ij}$ is the vibrational temperature, and $E_0$ is the reaction enthalpy extrapolated to zero temperature. The values of $c_i$ are 4 for SiCl₄, 3.5 for H₂ and HCl, and 0 for the solid. The wavenumbers are in the numerical output.

This expression gives $K$ ratios without assuming constant $\Delta C_p$. Comparing it with (1) measures the effect of that assumption; it does not test the molecular data, which both sides share.

The calculated $\Delta C_p$ is $-12.4$ J/(mol K) at 300 K, $-19.0$ at 700 K and $-11.7$ at 1400 K. The dip has a simple origin in the model. A mode contributes $R\,y^2e^{-y}/(1-e^{-y})^2$, with $y=\theta/T$. Between 300 and 700 K the modes of SiCl₄, chiefly the one at 620 cm⁻¹, approach their classical heat capacity and, as reactant modes, lower $\Delta C_p$ by 13.5 J/(mol K). The modes of silicon and HCl offset about half of this. The stiff HCl stretch contributes $0.09R$ per molecule at 700 K but $0.50R$ at 1400 K. With four HCl molecules on the product side, this raises $\Delta C_p$ again.

**From 1400 K to 1200 K.** Here $x=-0.1429$ and

$$
g=-0.15415+0.16667=0.01252 .
$$

The straight-line term is $-3.8659$. With $\Delta C_p/R=-11.72/8.314=-1.410$, the correction is $-1.410\times0.01252=-0.0176$. The sum is $-3.8835$, against $-3.8843$ from the partition functions. The corrected $K$ ratio is 0.0206, about 1.7% below the straight-line value. If the SiCl₄ and H₂ pressures are held fixed, the equilibrium HCl pressure varies as $K^{1/4}$, so the correction lowers it by about 0.4%.

The term $x^2/2=0.0102$ is 18% below $g$; including the cubic term gives 0.01215, 3% below. The midpoint-enthalpy form gives $x^2/[2(1+x)]=0.0119$, 5% below.

The correction equals the effect of an error of about 0.8 K in the target temperature, or 1.2 kJ/mol in $\Delta H_0$. Over this interval, including $\Delta C_p$ noticeably improves the result only if the other inputs are known to comparable accuracy.

Taking the enthalpy at the wrong temperature does more harm. The model's enthalpy at 300 K is 287.7 kJ/mol. Using it in the straight-line term while keeping the known $K$ at 1400 K changes that term by $-3.866\times17.7/270=-0.253$, about 14 times the correction itself.

**Size of the step.** With 1400 K still the reference, the correction is $-0.0009$ at 1350 K, $-0.0040$ at 1300 K and $-0.090$ at 1000 K. At 1500 K it is $-0.0033$: the sign is the same as on cooling, and the cubic term in (2) makes the magnitude smaller than at 1300 K.

The variation of $\Delta C_p$ adds $-0.0008$ at 1200 K, about 4% of the constant-$\Delta C_p$ correction, and $-0.009$ at 1000 K, about 10%. Equation (7), with a slope of 0.00691 J/(mol K²), gives $-0.0006$ at 1200 K. The rest comes from higher orders.

**From 300 K to 1400 K.** This is the case of room-temperature data carried to a growth temperature. Now $T_0=300$ K and $x=3.67$, so series (2) diverges and the closed form is required. It gives $g=0.755$. The straight-line term is 90.625, and the correction with $\Delta C_p$ held at its 300 K value is $-1.13$. The partition functions give $-1.54$.

The straight line alone makes $K(1400\ \mathrm K)$ too large by a factor of 4.7 relative to the model. The constant-$\Delta C_p$ formula reduces this factor to 1.5. The remaining error arises because $\Delta C_p$ is more negative over much of the interval than at 300 K: the weighted mean from (6) is $-17.0$ J/(mol K). Over such a range, (6) with a temperature-dependent heat capacity is the better choice.

## Accuracy and the real process

Two omissions and an error in the wavenumbers were sized through their shift of $\Delta C_p$ at 1400 K, whose model value is $-11.7$ J/(mol K):

- Anharmonic bond stretching, with Morse wells of a rough depth of 4.5 eV, shifts it by $-0.66$. Halving the number of levels changes this by about $3\times10^{-8}$ J/(mol K). The corresponding shift of the logarithm at 1200 K is $-0.001$.
- Thermal expansion of the solid, estimated from $C_p-C_V=\alpha^2VBT$ with rough values of the volume expansion coefficient $\alpha$, molar volume $V$ and bulk modulus $B$, adds $0.24$.
- Raising all wavenumbers by 5% shifts it by $-0.49$.

These figures are not a complete error estimate. Anharmonic bending and the coupling of rotation to vibration were not sized, and the Einstein solid omits a larger effect. The heat capacity of real solid silicon near 1400 K is roughly 28 J/(mol K), about 3 above the model's 24.7, and thermal expansion accounts for only a small part of this excess. Including it would make $\Delta C_p$, and the correction at 1200 K, smaller in magnitude by roughly a quarter. The example therefore illustrates the formula and does not supply data for the real reaction.

Gas non-ideality does not change $K$, which refers to ideal standard states, but it affects the conversion of $K$ to pressures. For hard spheres of diameter $\sigma$, the leading logarithm of the fugacity coefficient is $pb/(RT)$, with $b=2\pi N_A\sigma^3/3$. At 760 Torr and $\sigma=0.5$ nm it changes by 0.0002 between 1400 and 1200 K. With equal diameters the reaction contains this amount once, since $4-1-2=1$. Attractive forces are omitted.

Epitaxy from SiCl₄ in hydrogen is typically run at roughly 1400 to 1500 K, near atmospheric pressure. The 1200 K target is therefore well below the usual range and serves to show a larger step, although the program's heading calls the interval from 1400 to 1200 K a growth window; the 1500 K value, $-0.0033$, is more representative. A real reactor breaks the assumption that one reaction fixes the gas composition: subchlorides and chlorosilanes also form, and transport or surface kinetics may prevent equilibrium. These effects leave $K$ of the stated reaction unchanged, but they can change the silicon yield by an amount not calculated here. Temperature error does enter directly: at 1200 K, an error of 5 K changes $\ln K$ by about 0.11, some six times the heat-capacity correction for the step from 1400 K.

## Numerical evaluation

For small steps, the form of $g$ in (1) subtracts nearly equal numbers. Since $T_0/T-1=-x/(1+x)$, an equivalent form is

$$
g=\ln(1+x)-\frac{x}{1+x},
$$

with $x$ computed as $(T-T_0)/T_0$ and the logarithm by a routine accurate for small $x$. Both terms then have rounding errors of order $\epsilon|x|$, where $\epsilon$ is the machine precision. Because $g\approx x^2/2$, the relative error is of order $\epsilon/|x|$, instead of $\epsilon/x^2$ for the direct form.

To decide whether the correction is needed for a tolerance $\delta$ in $\ln K$, the leading term gives

$$
|T-T_0|\approx T_0\sqrt{\frac{2R\delta}{|\Delta C_p|}} .
$$

For $\delta=0.01$ and the 1400 K data, this is 167 K. The closed form for cooling by 167 K gives a correction of magnitude 0.012, so the estimate is somewhat generous on cooling. The full expression costs little and should be used near the threshold.

## Table of computed values

```
INPUTS (rough round values)
Reference and target temperature: 1400 K, 1200 K
Reaction enthalpy at 1400 K: 270 kJ/mol
SiCl4: nu -1, rigid Cp/R 4.0, cm^-1: 420 (x1), 150 (x2), 620 (x3), 220 (x3)
H2: nu -2, rigid Cp/R 3.5, cm^-1: 4200 (x1)
HCl: nu +4, rigid Cp/R 3.5, cm^-1: 2900 (x1)
Si solid: nu +1, rigid Cp/R 0.0, cm^-1: 350 (x3)
HEAT CAPACITY OF REACTION
At 300 K: -12.42 J/(mol K)
At 700 K: -18.98 J/(mol K)
At 1000 K: -15.60 J/(mol K)
At 1200 K: -13.38 J/(mol K)
At 1400 K: -11.72 J/(mol K)
Slope at 1400 K: 0.00691 J/(mol K^2)
GROWTH WINDOW, 1400 K to 1200 K (dimensionless logs)
x = -0.14286
ln(T/T0) = -0.15415; T0/T - 1 = 0.16667
g = 0.01252; x^2/2 = 0.01020
x^2/2 - 2x^3/3 = 0.01215
Straight-line term: -3.86590
Heat-capacity correction: -0.01764
Sum: -3.88354; partition functions: -3.88432
K ratio, line only: 0.02094
K ratio, corrected: 0.02058
Equivalent temperature error: 0.77 K
Equivalent enthalpy error: 1.23 kJ/mol
OTHER TARGETS: correction; neglected variation of C
1000 K: -0.08953; -0.008967
1300 K: -0.00397; -0.000083
1350 K: -0.00094; -0.000010
1500 K: -0.00328; 0.000061
1200 K neglected variation of C: -0.000781
LONG EXTRAPOLATION, 300 K to 1400 K
Reaction enthalpy at 300 K: 287.70 kJ/mol
g = 0.7547; straight-line term: 90.625
Correction with C at 300 K: -1.128
Correction from partition functions: -1.539
Line-only K too large by factor: 4.66
Constant-C K too large by factor: 1.51
Weighted mean C: -16.95 J/(mol K)
ORDER TEST: ratio on halving a 7 K step
g: 3.987; log part: 1.998; inverse part: 1.995
Zero-temperature enthalpy reference: 1.998
NEGLECTED EFFECTS: shift of C at 1400 K, J/(mol K)
Stretch anharmonicity, 4.5 eV wells: -0.663
Its change with half the levels: 2.9e-08
Solid expansion: 0.242
  from 1.2e-05 1/K, 12 cm3/mol, 100 GPa
All wavenumbers 5% higher: -0.490
Anharmonic shift of ln K ratio at 1200 K: -0.00100
Gas non-ideality, 760 Torr, 0.5 nm spheres, per mole: 0.00023
```
